\section*{The Stroh eigenproblem for dislocations in wurtzite, including c-axis lines}

\section{A screw dislocation along c}

Take a straight screw dislocation along the $c$ axis of an infinite, linear elastic wurtzite crystal. Let $x_3$ run along the line. All fields depend on $x_1,x_2$ only, and the displacement is $u_3$. Hooke's law gives
\begin{equation}
\sigma_{31}=C_{44}u_{3,1},\qquad \sigma_{32}=C_{44}u_{3,2},
\end{equation}
where a comma denotes a derivative. Equilibrium, $\sigma_{31,1}+\sigma_{32,2}=0$, is satisfied identically by a stress function $\phi_3$ with
\begin{equation}
\sigma_{31}=-\phi_{3,2},\qquad \sigma_{32}=\phi_{3,1}.
\end{equation}
Hence $u_{3,2}=\phi_{3,1}/C_{44}$ and $\phi_{3,2}=-C_{44}u_{3,1}$, or
\begin{equation}
\partial_2\begin{pmatrix}u_3\\ \phi_3\end{pmatrix}
=N\,\partial_1\begin{pmatrix}u_3\\ \phi_3\end{pmatrix},\qquad
N=\begin{pmatrix}0&1/C_{44}\\-C_{44}&0\end{pmatrix}.
\end{equation}
Multiplication gives $N^2=-1$, so the eigenvalues are $\pm i$.

The Burgers vector is defined by $\oint du_3=b$, counterclockwise about $+x_3$. The solution is $u_3=b\theta/2\pi$, with shear stress $C_{44}b/2\pi r$ and energy density $C_{44}b^2/8\pi^2r^2$. Integrating over $2\pi r\,dr$ from $r_0$ to $R$ gives the energy per length
\begin{equation}
W=\frac{C_{44}b^2}{4\pi}\ln\frac{R}{r_0}.
\end{equation}
The energy factor $C_{44}$ is minus the lower left element of $N$. An edge dislocation shows what must replace $N$ in this reading.

\section{An edge dislocation along c, by hand}

Now $u_1,u_2$ are nonzero. The basal plane is elastically isotropic, with $C_{66}=(C_{11}-C_{12})/2$. Try $u_k=a_kf(x_1+px_2)$. Each $\partial_2$ brings a factor $p$, and equilibrium becomes
\begin{equation}
\begin{pmatrix}C_{11}+p^2C_{66}&p(C_{12}+C_{66})\\
p(C_{12}+C_{66})&C_{66}+p^2C_{11}\end{pmatrix}a=0.
\end{equation}
Since $C_{12}+C_{66}=C_{11}-C_{66}$, the coefficient of $p^2$ in the determinant is
$C_{11}^2+C_{66}^2-(C_{11}-C_{66})^2=2C_{11}C_{66}$. The determinant is therefore $C_{11}C_{66}(1+p^2)^2$, and $p=i$ is a double root. There the matrix is
\begin{equation}
(C_{11}-C_{66})\begin{pmatrix}1&i\\i&-1\end{pmatrix},
\end{equation}
which has rank one and the single null vector $a=(1,i)$. A solution is missing.

Introduce $\phi_1,\phi_2$ as before and set $w=(u_1,u_2,\phi_1,\phi_2)$. With $s=C_{12}/C_{11}$ and $E=C_{11}-C_{12}^2/C_{11}$, the relations
\begin{align}
\phi_{1,1}&=\sigma_{12}=C_{66}(u_{1,2}+u_{2,1}),\\
\phi_{2,1}&=\sigma_{22}=C_{12}u_{1,1}+C_{11}u_{2,2}
\end{align}
are solved for $u_{1,2}$ and $u_{2,2}$. The other two rows are
\begin{align}
\phi_{1,2}&=-\sigma_{11}=-C_{11}u_{1,1}-C_{12}u_{2,2}
=-Eu_{1,1}-s\phi_{2,1},\\
\phi_{2,2}&=-\sigma_{21}=-\phi_{1,1}.
\end{align}
Thus $w_{,2}=Nw_{,1}$ with
\begin{equation}
N=\begin{pmatrix}0&-1&1/C_{66}&0\\-s&0&0&1/C_{11}\\-E&0&0&-s\\0&0&-1&0\end{pmatrix}.
\end{equation}
Solving $Ny=x$ row by row gives $y_3=-x_4$, $y_2=-x_1-x_4/C_{66}$, $y_1=-sx_2-x_3/C_{11}$ and $y_4=Ex_2-sx_3$. These are the rows of $N^{-1}$.

We need a matrix that acts as $+i$ on the whole two-dimensional subspace belonging to $p=i$, and as $-i$ on its conjugate. Apply
\begin{equation}
g(p)=\tfrac12(p-1/p),\qquad g(i)=i,\qquad g'(i)=\tfrac12(1+1/i^2)=0 .
\end{equation}
On a chain of length two, $(N-i)^2=0$, so the Taylor series stops: $g(N)=g(i)+g'(i)(N-i)=i$. The same holds at $-i$. With $h=1/C_{11}+1/C_{66}$, subtraction gives
\begin{equation}
\hat N=\tfrac12(N-N^{-1})=\frac12
\begin{pmatrix}0&s-1&h&0\\1-s&0&0&h\\-E&0&0&1-s\\0&-E&s-1&0\end{pmatrix}.
\end{equation}
To confirm $\hat N^2=-1$, note that each diagonal element of the square is $-[(1-s)^2+Eh]/4$. Since $C_{66}=C_{11}(1-s)/2$ and $E=C_{11}(1-s^2)$,
\begin{equation}
Eh=(1-s^2)+2(1+s)=(1+s)(3-s),
\end{equation}
so the bracket equals 4. The off-diagonal elements cancel in pairs. Minus the lower left block of $\hat N$ is $E/2$ times the unit matrix:
\begin{equation}
K_e=\frac{C_{11}^2-C_{12}^2}{2C_{11}},\qquad K_s=C_{44}.
\label{factors}
\end{equation}
For an isotropic solid, with Lam\'e constants $\lambda,\mu$ and Poisson ratio $\nu$, $K_e=2\mu(\lambda+\mu)/(\lambda+2\mu)=\mu/(1-\nu)$. That this block is the energy factor is shown next, for any line direction.

\section{The general problem}

For three displacements define
\begin{equation}
Q_{ik}=C_{i1k1},\quad R_{ik}=C_{i1k2},\quad T_{ik}=C_{i2k2},
\end{equation}
in axes with $x_3$ along the line. Hooke's law and the stress functions give
\begin{align}
\phi_{,1}&=R^Tu_{,1}+Tu_{,2},\\
-\phi_{,2}&=Qu_{,1}+Ru_{,2}.
\end{align}
Solve the first for $u_{,2}$ and insert it in the second. With $w=(u,\phi)$,
\begin{equation}
w_{,2}=Nw_{,1},\quad
N=\begin{pmatrix}-T^{-1}R^T&T^{-1}\\RT^{-1}R^T-Q&-RT^{-1}\end{pmatrix}.
\end{equation}
An eigenvector $(a,l)$ has $l=(R^T+pT)a$ and
\begin{equation}
[Q+p(R+R^T)+p^2T]\,a=0 .
\label{sextic}
\end{equation}
The determinant is the sextic. A real $p$ would make $a^T[\dots]a$ the elastic energy form of a nonzero strain, which is positive in a stable crystal. The roots therefore form three conjugate pairs.

Define $\hat N$ as $+i$ on the invariant subspace with $\mathrm{Im}\,p>0$ and $-i$ on the other. Then $\hat N^2=-1$, whether or not $N$ has enough eigenvectors. The dislocation field is
\begin{equation}
w_{,1}=-\frac1{2\pi}(x_1+x_2N)^{-1}\hat N\begin{pmatrix}b\\0\end{pmatrix},\qquad w_{,2}=Nw_{,1}.
\label{field}
\end{equation}
The two derivatives are compatible, because $\partial_2(x_1+x_2N)^{-1}=-N(x_1+x_2N)^{-2}=N\partial_1(x_1+x_2N)^{-1}$.

\subsection{Burgers closure and traction balance}

On a counterclockwise loop around the line,
\begin{equation}
\oint(dx_1+N\,dx_2)(x_1+x_2N)^{-1}=2\pi\hat N .
\end{equation}
For one eigenvalue this is $\oint dz/z$ with $z=x_1+px_2$, equal to $2\pi i$ for $\mathrm{Im}\,p>0$ and $-2\pi i$ for $\mathrm{Im}\,p<0$. The value is constant in each half plane, so its derivatives with respect to $p$ vanish and Jordan blocks add nothing. Therefore
\begin{equation}
\oint dw=-\hat N^2\begin{pmatrix}b\\0\end{pmatrix}=\begin{pmatrix}b\\0\end{pmatrix}.
\end{equation}
The upper half is Burgers closure. The force on the loop is $\oint(\sigma_{i1}dx_2-\sigma_{i2}dx_1)=-\oint d\phi_i$, so the lower half says that the net force vanishes. One identity supplies both.

These statements were tested with $b=(0.3,-0.5,0.7)$ nm and lines at $0^\circ$, $30^\circ$ and $90^\circ$ to $c$, using the constants of Section 5. The stress came from Hooke's law applied to the displacement gradient, and the loop was an off-centre ellipse. The largest closure error was $9\times10^{-16}$ nm and the largest net force $2\times10^{-14}$ GPa\,nm.

\subsection{Energy}

Write the lower left block of $\hat N$ as $-L$. On the half plane $x_2=0$, $x_1>0$, equation (\ref{field}) gives the traction
\begin{equation}
\sigma_{i2}=\phi_{i,1}=\frac{(Lb)_i}{2\pi x_1}.
\end{equation}
Cut the crystal there. The lips differ in displacement by $b$, so the work on the cut is
\begin{equation}
W=\frac12\int_{r_0}^{R}\frac{b^TLb}{2\pi x_1}dx_1=\frac{b^TLb}{4\pi}\ln\frac R{r_0}.
\label{energy}
\end{equation}
The circles at $r_0$ and $R$ also do work. At equal angle, traction times radius is the same on both, while the displacements differ by a constant vector. The difference of the two works is that vector times the net force, which is zero. Equation (\ref{energy}) is thus the full linear elastic energy between the circles. Direct angular integration of $\frac12\sigma_{ij}u_{i,j}$ for the three lines above agreed to a relative $1.3\times10^{-15}$.

\section{Roots, eigenvectors and a stable algorithm}

\subsection{The roots for an inclined line}

Tilt the line from $c$ by $\omega$, keeping $x_2$ in the basal plane. For $u=af(x_1+px_2)$ the displacement gradient is $a_i\kappa_jf'$, where $\kappa=e_1+pe_2$. Its parts normal to and along $c$ obey
\begin{equation}
\kappa_\perp^2=\cos^2\omega+p^2,\qquad \kappa_z^2=\sin^2\omega .
\end{equation}
By rotational symmetry about $c$, the horizontal displacement normal to $\kappa_\perp$ separates from the other two. The determinant of (\ref{sextic}) is the product of $C_{66}\kappa_\perp^2+C_{44}\kappa_z^2$ and
\begin{equation}
(C_{11}\kappa_\perp^2+C_{44}\kappa_z^2)(C_{44}\kappa_\perp^2+C_{33}\kappa_z^2)-(C_{13}+C_{44})^2\kappa_\perp^2\kappa_z^2 .
\end{equation}
This is a polynomial identity, so it holds for complex $p$ too. Put $\kappa_\perp^2=-\gamma\kappa_z^2$. The first factor gives $\gamma=C_{44}/C_{66}$, the second
\begin{multline}
C_{11}C_{44}\gamma^2-[C_{11}C_{33}+C_{44}^2-(C_{13}+C_{44})^2]\gamma\\
+C_{33}C_{44}=0,
\end{multline}
and in each case
\begin{equation}
p=i\sqrt{\cos^2\omega+\gamma\sin^2\omega}\simeq i\left[1+\tfrac12(\gamma-1)\omega^2\right].
\end{equation}
The last form holds for small $\omega$. As the line approaches $c$, all three roots merge at $i$, with separations proportional to $\omega^2$. For the constants below, $\gamma=0.393$, $0.857$ and $2.609$. At $30^\circ$ they give $\mathrm{Im}\,p=0.921$, $0.982$ and $1.184$, in agreement with direct diagonalization.

\subsection{Where eigenvector normalization fails}

Let $J$ exchange $u$ and $\phi$. The matrix $JN$ is symmetric, so $(l,a)$ is the left eigenvector belonging to $(a,l)$. For distinct roots the projector on $\mathrm{Im}\,p>0$ has lower left block $\sum ll^T/(2a\cdot l)$. It also equals $(1-i\hat N)/2$, whose lower left block is $iL/2$. Hence
\begin{equation}
L=-2i\sum_{\mathrm{Im}\,p>0}\frac{l\,l^T}{2a\cdot l}.
\label{eig}
\end{equation}
For the c-axis edge problem, $a=(1,i)$ and $l=(R^T+iT)a$ give
\begin{equation}
l_1=2iC_{66},\qquad l_2=C_{12}-C_{11}=-2C_{66},
\end{equation}
so $a\cdot l=2iC_{66}-2iC_{66}=0$. The normalization divides by zero. Including the screw there are two eigenvectors for a triple root.

Close to $c$, large terms in (\ref{eig}) must cancel. In double precision the error of $L$, relative to its largest element, was $1.5\times10^{-13}$ at $30^\circ$, $3\times10^{-10}$ at $3^\circ$, $4\times10^{-5}$ at $0.3^\circ$ and $43$ at $0.03^\circ$. The last result is useless although the roots are still formally distinct. These figures are rounding noise: another stiffness unit or order of arithmetic moves them by up to a factor of about forty, for example to $10^{-8}$ at $3^\circ$, while the steep growth toward $c$ remains. Rounding of the large terms is only a small part of this loss. At $0.03^\circ$ the largest term is about $10^7$ times $L$, and rounding the exact terms costs only about $10^{-9}$. The damage comes from division by the small $a\cdot l$: exact eigenvectors merely rounded to double precision already give an error of a few per cent there, and computed ones do worse. The same computed eigenvectors, used with the inverse of the eigenvector matrix in place of this normalization, give $L$ to about $2\times10^{-9}$, but that matrix is singular for a line exactly along $c$. The precise rate is not derived here.

\subsection{Iteration without eigenvectors}

The map used by hand also works in general. Start from $X_0=N$ and repeat
\begin{equation}
X_{n+1}=\tfrac12(X_n-X_n^{-1}).
\end{equation}
For one eigenvalue, direct substitution gives
\begin{equation}
\frac{g(p)-i}{g(p)+i}=\frac{p^2-2ip-1}{p^2+2ip-1}=\left(\frac{p-i}{p+i}\right)^2 .
\end{equation}
If $\mathrm{Im}\,p>0$ the ratio on the right has modulus below one. Repeated squaring sends it to zero and the eigenvalue to $i$. Conjugation gives $-i$ for the other half plane. The convergence is uniform in a neighbourhood of each root, so the derivatives with respect to $p$ tend to zero and Jordan blocks are covered too. The arithmetic is real throughout.

The algorithm is:
\begin{enumerate}
\item Rotate $C_{ijkl}$ so that $x_3$ is the line, and divide by a typical stiffness.
\item Form $Q,R,T$ and $N$.
\item Iterate until $X$ stops changing. Then $\hat N=X$.
\item Read $L$ from the lower left block, restore its unit, and use (\ref{field}) and (\ref{energy}).
\end{enumerate}

With a stopping change of $10^{-12}$, the c-axis line took two steps: one reaches the answer and one confirms it. A basal line took six. Its largest root is $p=i\sqrt{2.609}=1.615i$, with starting ratio $0.615/2.615=0.235$. After four steps the ratio is $0.235^{16}\approx10^{-10}$. The fifth step removes this remainder and the sixth confirms the result.

A second road to $\hat N$ takes derivatives along axes turned by $\theta$ about the line, with the components of $u$ and $\phi$ kept in the original axes. Then
\begin{equation}
N(\theta)=(N\cos\theta-\sin\theta)(\cos\theta+N\sin\theta)^{-1},
\end{equation}
which for one eigenvalue is $d\ln(\cos\theta+p\sin\theta)/d\theta$. From $0$ to $\pi$ the logarithm changes by $\pm i\pi$, so the mean of $N(\theta)$ is $\hat N$. This mean served as the reference for the eigenvector errors quoted in the previous subsection. The iteration agreed with it at all four tilts within the test tolerance of one part in $10^5$.

\section{Threading lines in a GaN-like film}

Take rough constants typical of GaN: $C_{11}=390$, $C_{12}=145$, $C_{13}=105$, $C_{33}=400$ and $C_{44}=105$ GPa, with $a=0.32$ nm and $c=0.52$ nm. Equation (\ref{factors}) gives
\begin{equation}
K_e=\frac{390^2-145^2}{2\times390}=168\ \mathrm{GPa},\qquad K_s=105\ \mathrm{GPa}.
\end{equation}
For $5\times10^8$ lines per cm$^2$, half the mean spacing is $R=224$ nm. With $r_0=0.5$ nm, $\ln(R/r_0)=6.10$. Using $1$ GPa\,nm$^2=6.24$ eV/nm, the edge line with $b=a$ has
\begin{equation}
W=\frac{168\times0.32^2}{4\pi}\times6.24\times6.10\simeq52\ \mathrm{eV/nm},
\end{equation}
or 27 eV per length $c$. The screw with $b=c$ has 86 eV/nm: its larger Burgers vector outweighs its smaller factor. Because $L$ is diagonal, the mixed $a+c$ line has the sum, 138 eV/nm.

The isotropic Voigt average of the same constants gives factors of 164 and 122 GPa. It is 3\% low for the edge and 16\% high for the screw. For a basal screw the energy factor is $\sqrt{C_{44}C_{66}}=113$ GPa. Tilting the edge line by $15^\circ$, with $b$ held normal to the tilt plane, lowers its factor by 0.5\%. The line crossing a given thickness becomes longer by $1/\cos15^\circ$, or 3.5\%, so its total energy still rises at fixed cut-offs.

\subsection{Piezoelectric coupling}

The potential $\varphi$ can be added as a fourth displacement, with the electric displacement as its stress. For an infinite c-axis line the third component of the field is zero, and the in-plane elastic equations do not contain $\varphi$. The remaining two are
\begin{equation}
C_{44}\nabla^2u_3+e_{15}\nabla^2\varphi=0,\quad
e_{15}\nabla^2u_3-\varepsilon_{11}\nabla^2\varphi=0 .
\end{equation}
Both functions are harmonic away from the line. Without a potential jump or line charge, $\varphi=0$ is the solution and the energy factors are unchanged. With rough coefficients $e_{15}=-0.3$, $e_{31}=-0.4$ and $e_{33}=0.7$ C/m$^2$, and relative permittivities 9.5 normal to $c$ and 10 along it, basal edge factors rise by 0.5\%, and that of the $15^\circ$ edge line by 0.001\%. The last figure is sensitive to the coefficients: similar sets give 0.0002 to 0.003\%, and reversing the sign of $e_{15}$ gives 0.03\%. These shifts are for an insulating crystal. With $10^{17}$ donors per cm$^3$ the Debye length at room temperature is about 12 nm, much less than $R$, and free carriers screen the field beyond it.

The edge line still polarizes the crystal along $c$. Directly above it, at $x_1=0$ and $x_2=r$, equation (\ref{field}) with the hand-built matrices gives $u_{1,1}=u_{2,2}=-b(1-s)/4\pi r$. The dilatation is
\begin{equation}
-\frac{b}{2\pi r}\frac{C_{11}-C_{12}}{C_{11}}=-0.0032\quad\text{at }r=10\ \mathrm{nm}.
\end{equation}
Multiplying by $e_{31}$ gives $0.13\ \mu$C/cm$^2$. Below the line the dilatation and the polarization change sign. Neither varies along the line, so where the line meets a surface the polarization leaves bound charge of opposite signs on the two sides, with no net charge. The size of this surface charge lies outside the infinite-crystal model: the field above carries a stress $\sigma_{33}$ equal to $C_{13}$ times the dilatation, $-0.34$ GPa at 10 nm, which must relax at a free surface and brings $e_{33}$ into play.

\subsection{What a real film changes}

Real lines have atomic cores, end at surfaces and may carry charge. The energy depends on the assumed core radius: halving $r_0$ raises the energy by $\ln2/6.10=11\%$, and the core's own energy is absent. The largest principal strain reaches 1\% at 3.8 nm from the edge line, so linear elasticity is doubtful near $r_0$, where it would predict about 8\%.

In a film 3000 nm thick, 7.5\% of the line lies within $R$ of the free surface. That is the size of the affected region, not an energy correction. Warming by 150 K, with an assumed stiffness slope of $-4\times10^{-5}$ per K, lowers the energy by 0.6\% at fixed Burgers vector and cut-offs. Thermal expansion of $b$, left out here, offsets part of this.

For core charge, assume half an electron per length $c$ and $10^{17}$ donors per cm$^3$. Neutrality sets a depleted cylinder of radius $R_d=55$ nm. With charge $q$ per length and relative permittivity 9.5, Gauss's law gives the field $q(1-r^2/R_d^2)/2\pi\varepsilon r$, so the electrostatic energy is
\begin{equation}
\frac{q^2}{4\pi\varepsilon}\int_{r_0}^{R_d}\frac{(1-r^2/R_d^2)^2}{r}dr=0.55\ \mathrm{eV/nm},
\end{equation}
about 1\% of the edge energy. It is small as an energy, but this charge can still scatter carriers, which an elastic energy factor does not describe. The numerical output lists the remaining intermediate values.

\section*{Numbers as computed}
\begin{verbatim}
C11, C12, C13 = 390, 145, 105 GPa
C33, C44, C66 = 400, 105, 122.5 GPa
lattice a, c = 0.32, 0.52 nm
line density = 5.0e+08 cm^-2
outer radius R = 223.6 nm, r0 = 0.50 nm
ln(R/r0) = 6.103
rank of N-i, (N-i)^2, c-axis = 4, 3
gamma roots = [0.3932 0.8571 2.6087]
Im p at 30 deg = [0.92103 0.98198 1.18413]
Newton steps incl. check, c-axis = 2
Newton steps incl. check, basal = 6
eigenvector error of L at 30 deg = 1.5e-13
eigenvector error of L at 3 deg = 3.3e-10
eigenvector error of L at 0.3 deg = 3.8e-05
eigenvector error of L at 0.03 deg = 4.3e+01
worst Burgers closure error = 8.9e-16 nm
worst net force = 1.8e-14 GPa nm
worst relative energy error = 1.3e-15
Ke numerical, analytic = 168.045, 168.045 GPa
Ks numerical, analytic = 105.000, 105.000 GPa
isotropic average mu = 121.50 GPa, nu = 0.2575
isotropic Ke, Ks = 163.63, 121.50 GPa
basal screw factor = 113.41 GPa
basal edge factor, b in plane = 163.71 GPa
basal edge factor, b along c = 165.79 GPa
edge a: prefactor = 8.55 eV/nm
edge a: line energy = 52.2 eV/nm
edge a: 1 percent strain radius = 3.8 nm
screw c: prefactor = 14.10 eV/nm
screw c: line energy = 86.1 eV/nm
screw c: 1 percent strain radius = 4.1 nm
mixed a+c: prefactor = 22.65 eV/nm
mixed a+c: line energy = 138.2 eV/nm
mixed a+c: 1 percent strain radius = 5.7 nm
edge energy per c length = 27.1 eV
halving r0 changes energy by 11.4 percent
e15, e31, e33 = -0.3, -0.4, 0.7 C/m^2
relative permittivity 11, 33 = 9.5, 10.0
piezo shift, edge at 15 deg = 0.0010 percent
piezo shift, basal edge b=c = 0.520 percent
piezo shift, basal edge b=a = 0.522 percent
piezo shift, basal screw = 0.000 percent
15 deg tilt changes edge factor by -0.47 percent
stiffness slope = -4e-05 per K, warming = 150 K
warming changes energy by -0.60 percent
film thickness = 3000 nm
line within R of surface = 7.5 percent
core filling = 0.5 per c, donors = 1e+17 cm^-3
depletion radius = 55.3 nm
line charge energy = 0.55 eV/nm
edge dilatation 10 nm above line = -0.00320
piezo polarization there = 0.128 uC/cm^2
\end{verbatim}
